# Axial and transverse dislocation climb beside a Kirkendall couple: a numerical check

```python
"""
Lateral relief beside a Kirkendall couple (plate |y|<H, plane strain in z).

Result under test: a dilatation rate S*cos(k x), produced by climbing edge
dislocations of random orientation, moves the free side face outward at
    v_y = H * S * Phi(k H) * cos(k x),
    Phi(h) = sinh(h)^2 / (h * (h + sinh(h) cosh(h))).
For a couple with intrinsic diffusivities D_A > D_B, A-rich at x < 0, the
accumulated dilatation is theta0*sgn(x)*erfc(|x|/2L), L = sqrt(D t),
D = N_B D_A + N_A D_B, theta0 = (D_A-D_B)*step/(2 D).  The relief is the
superposition of all wave numbers k.  Reduced lengths below are in units of L,
reduced heights in units of theta0*L.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson, trapezoid
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import erf, erfc, dawsn
from numpy.polynomial.legendre import Legendre, leggauss


def transverse_share(h):
    """Phi(h), written with decaying exponentials to avoid overflow."""
    return np.expm1(-2*h)**2 / (h*(4*h*np.exp(-2*h) - np.expm1(-4*h)))


def face_kernel(k, H):
    return 1/k if np.isinf(H) else H*transverse_share(k*H)


K_GRID = np.linspace(1e-6, 200, 80001)


def relief(x, H, pore=0.0):
    """Reduced face height; pore = fraction of sink-side vacancies in pores."""
    k = K_GRID
    g = face_kernel(k, H)
    odd = simpson(g*(-np.expm1(-k**2))*np.sin(k*x)/k, x=k)*2/np.pi
    if pore == 0:
        return odd
    even = simpson(g*2/np.sqrt(np.pi)*dawsn(k)/k*np.cos(k*x), x=k)*2/np.pi
    return (1 - pore/2)*odd + pore/2*even


def overall_share(H):
    """Lateral part of all volume created on the swelling side."""
    s = np.linspace(-14, 9, 6001)
    k = np.exp(s)
    area = trapezoid(face_kernel(k, H)*(-np.expm1(-k**2))/k, x=s)*2/np.pi
    return area/(H*2/np.sqrt(np.pi))


# ---------- climb law: explicit sum over dislocation orientations ----------
def climb_strain(directions, weights, stress, q):
    """Stress in kT/Omega; q and strain rate in units of total emission rate."""
    emission = np.exp(np.einsum('ai,ij,aj->a', directions, stress, directions))
    vacancy_level = np.sum(weights*emission) - q
    sites = weights*(emission - vacancy_level)
    return np.einsum('a,ai,aj->ij', sites, directions, directions)


mu, w_mu = leggauss(8)
phi = np.arange(16)*2*np.pi/16
sphere = np.array([[np.sqrt(1-m*m)*np.cos(p), np.sqrt(1-m*m)*np.sin(p), m]
                   for m in mu for p in phi])
w_sphere = np.repeat(w_mu/2, 16)/16
q = 1e-4
general = q*np.array([[1.0, 0.4, -0.3], [0.4, -0.7, 0.2], [-0.3, 0.2, 0.5]])
deviator = general - np.trace(general)/3*np.eye(3)
found = climb_strain(sphere, w_sphere, general, q)
assert np.allclose(found, q/3*np.eye(3) + 2/15*deviator, atol=2e-3*q)
assert abs(np.trace(found) - q) < 1e-9*q + 1e-15

wire = climb_strain(sphere, w_sphere, np.zeros((3, 3)), q)/q
plate = climb_strain(sphere, w_sphere, np.diag([0, 0, -3.75*q]), q)/q
interior = climb_strain(sphere, w_sphere, np.diag([0, -7.5*q, -7.5*q]), q)/q
assert np.allclose(wire, np.eye(3)/3, atol=1e-6)
assert np.allclose(plate, np.diag([0.5, 0.5, 0]), atol=3e-3)
assert np.allclose(interior, np.diag([1, 0, 0]), atol=3e-3)

family = np.array([0.2, 0.5, 0.3])   # unequal orthogonal populations
free_f = climb_strain(np.eye(3), family, np.zeros((3, 3)), q)/q
plate_f = climb_strain(np.eye(3), family, np.diag([0, 0, -q/0.7]), q)/q
inner_f = climb_strain(np.eye(3), family, np.diag([0, -q/0.2, -q/0.2]), q)/q
assert np.allclose(np.diag(free_f), family, atol=1e-6)
assert np.allclose(np.diag(plate_f), [0.2/0.7, 0.5/0.7, 0], atol=3e-3)
assert np.allclose(np.diag(inner_f), [1, 0, 0], atol=3e-3)

# single fcc crystal, six <110> Burgers directions: climb-creep anisotropy
fcc = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1], [1, 0, -1],
                [0, 1, 1], [0, 1, -1]])/np.sqrt(2)
w_fcc = np.full(6, 1/6)
pull = climb_strain(fcc, w_fcc, np.diag([q, -q, 0]), 0.0)[0, 0]
shear = climb_strain(fcc, w_fcc,
                     q*np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0.]]), 0.0)[0, 1]
viscosity_ratio = pull/shear


# ---------- minimum dissipation for one wave number ----------
def least_dissipation(h, shear_ratio=1.0, terms=14):
    """H = S = 1. Returns the transverse velocity profile as a polynomial."""
    y, w = leggauss(80)
    y, w = (y+1)/2, w/2
    basis = [Legendre.basis(2*j+1) for j in range(terms)]
    u0 = np.array([b(y) for b in basis]).T
    u1 = np.array([b.deriv(1)(y) for b in basis]).T
    u2 = np.array([b.deriv(2)(y) for b in basis]).T
    r1 = np.sqrt(w/2)[:, None]
    r2 = np.sqrt(shear_ratio*w/2)[:, None]
    rows = np.vstack([r1*2*u1, r2*(u2/h + h*u0)])
    target = np.concatenate([r1[:, 0], np.zeros(len(y))])
    coef = np.linalg.lstsq(rows, target, rcond=None)[0]
    return sum(c*b for c, b in zip(coef, basis))


for h in (0.2, 1.0, 3.0, 8.0):
    assert abs(least_dissipation(h)(1.0)/transverse_share(h) - 1) < 1e-4
deep = least_dissipation(8.0).deriv(1)
for kd in (0.0, 0.5, 1.0, 2.0, 4.0):
    assert abs(deep(1 - kd/8) - kd*np.exp(-kd)) < 2e-3


# ---------- lattice cells with separate A and B fluxes ----------
def lattice_couple(dA, dB, mean, step, axial, cells=300, span=12.0):
    """Cells keep their lattice; sites appear where atoms arrive. D = t = 1."""
    w0 = span/cells
    label = (np.arange(cells) + 0.5)*w0 - span/2
    nA = np.where(label < 0, mean + step/2, mean - step/2)
    nB = 1 - nA
    steps = int(np.ceil(1/(0.2*w0**2)))
    dt = 1/steps
    for _ in range(steps):
        n = nA + nB
        frac = nA/n
        width, area = w0*n**axial, n**(1 - axial)
        rate = (frac[:-1] - frac[1:])*(area[:-1] + area[1:]) \
            / (width[:-1] + width[1:])/w0*dt
        nA[:-1] -= dA*rate
        nA[1:] += dA*rate
        nB[:-1] += dB*rate
        nB[1:] -= dB*rate
    return label, nA/(nA + nB), nA + nB - 1, w0


# ---------- inputs of the worked example ----------
T = 1273.0                       # K
D_A, D_B = 0.015, 0.005          # um^2/s, intrinsic
mean_A, step_A = 0.5, 0.1
hours = 100.0
H_um = 500.0
seconds = hours*3600
D = (1 - mean_A)*D_A + mean_A*D_B
L = np.sqrt(D*seconds)           # um
theta0 = (D_A - D_B)*step_A/(2*D)
scale = theta0*L

small = 1e-3
theta_small = (D_A - D_B)*small/(2*D)
for axial in (1.0, 0.5):
    X, frac, dil, w0 = lattice_couple(D_A/D, D_B/D, mean_A, small, axial)
    away = np.abs(X) > 0.3
    law = np.sign(X)*erfc(np.abs(X)/2)
    assert np.max(np.abs(dil/theta_small - law)[away]) < 0.01
    assert np.max(np.abs((frac - mean_A)/small + erf(X/2)/2)[away]) < 0.01
    marker = np.sum(dil[X < 0])*w0/theta_small
    assert abs(marker + 2/np.sqrt(np.pi)) < 0.02

X, frac1, dil1, _ = lattice_couple(D_A/D, D_B/D, mean_A, step_A, 1.0)
_, frac2, _, _ = lattice_couple(D_A/D, D_B/D, mean_A, step_A, 0.5)
away = np.abs(X) > 0.3
finite_step = np.max(np.abs(dil1/theta0
                            - np.sign(X)*erfc(np.abs(X)/2))[away])
split_on_profile = np.max(np.abs(frac1 - frac2))/step_A


# ---------- thick limit by two other roads ----------
def interior_shift(x):
    z = abs(x)/2
    return -2*(np.exp(-z*z)/np.sqrt(np.pi) - z*erfc(z))


for x in (0.5, 1.5, 3.0):
    pv = quad(interior_shift, 0, 16, weight='cauchy', wvar=x, limit=200)[0]
    pv += quad(lambda s: interior_shift(s)/(s - x), -16, 0, limit=200)[0]
    in_time = quad(lambda r: 4/np.pi*dawsn(x/(2*r)), 0, 1, limit=200)[0]
    assert abs(relief(x, np.inf) - pv/np.pi) < 1e-3
    assert abs(relief(x, np.inf) - in_time) < 1e-3


# ---------- finite elements in the half plate x > 0, 0 < y < H ----------
def finite_element_face(H, length, nx, ny, bulk=1e4):
    a, b = length/nx, H/ny
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])

    def strain_matrix(xi, et):
        B = np.zeros((3, 8))
        gx, gy = sx*(1 + et*sy)/(2*a), sy*(1 + xi*sx)/(2*b)
        B[0, 0::2], B[1, 1::2] = gx, gy
        B[2, 0::2], B[2, 1::2] = gy, gx
        return B

    visc = np.array([[4/3, -2/3, 0], [-2/3, 4/3, 0], [0, 0, 1]])
    g = 1/np.sqrt(3)
    ke = sum(strain_matrix(p, r).T @ visc @ strain_matrix(p, r)
             for p in (-g, g) for r in (-g, g))*a*b/4
    centre = strain_matrix(0, 0)
    m = centre[0] + centre[1]
    ke = ke + bulk*a*b*np.outer(m, m)
    i, j = np.meshgrid(np.arange(nx), np.arange(ny), indexing='ij')
    i, j = i.ravel(), j.ravel()
    first = i*(ny + 1) + j
    nodes = np.stack([first, first+ny+1, first+ny+2, first+1], axis=1)
    dof = np.stack([2*nodes, 2*nodes + 1], axis=2).reshape(-1, 8)
    size = 2*(nx + 1)*(ny + 1)
    rows, cols = np.repeat(dof, 8, axis=1), np.tile(dof, (1, 8))
    stiff = coo_matrix((np.tile(ke.ravel(), len(dof)),
                        (rows.ravel(), cols.ravel())),
                       shape=(size, size)).tocsr()
    load = np.zeros(size)
    source = erfc((i + 0.5)*a/2)
    np.add.at(load, dof, bulk*a*b*source[:, None]*m[None, :])
    col, row = np.divmod(np.arange((nx+1)*(ny+1)), ny + 1)
    fixed = np.zeros(size, bool)
    fixed[1::2] = (row == 0) | (col == 0)
    fixed[0::2] = col == nx
    free = np.where(~fixed)[0]
    u = np.zeros(size)
    u[free] = spsolve(stiff[free][:, free].tocsc(), load[free])
    return np.linspace(0, length, nx+1), u[1::2][row == ny]


fx, fh = finite_element_face(2.0, 14.0, 140, 20)
fe_error = max(abs(np.interp(x, fx, fh) - relief(x, 2.0))
               for x in (0.5, 1.0, 2.0, 4.0))/fh.max()
assert fe_error < 0.015
fe_share = trapezoid(fh, x=fx)/(2.0*2/np.sqrt(np.pi))
assert abs(fe_share - overall_share(2.0)) < 0.01
assert abs(overall_share(1e-3) - 0.5) < 2e-3


def ridge(H):
    best = minimize_scalar(lambda x: -relief(x, H), bounds=(0.02, 6),
                           method='bounded', options={'xatol': 1e-4})
    return best.x*L, -best.fun*scale


x_ridge, h_ridge = ridge(H_um/L)
pore = 0.2
groove = minimize_scalar(lambda x: relief(x, H_um/L, pore), bounds=(-6, -0.02),
                         method='bounded')
cos_part = quad(lambda s: erfc(s/2)*np.cos(1.3*s), 0, 14)[0]
assert abs(cos_part - 2/np.sqrt(np.pi)*dawsn(1.3)/1.3) < 1e-7

# ---------- neglected effects, SI units, rough material inputs ----------
kT = constants.k*T
omega = (0.36e-9)**3/4
density, burgers = 1e12, 0.25e-9
modulus, gamma, D_surface, size_misfit = 50e9, 1.5, 1e-9, 0.08
D_si, L_si = D*1e-12, L*1e-6
sink = 2*np.pi/np.log(1/np.sqrt(np.pi*density)/burgers)*density
mobility = sink*D_si*omega/kT
eta = 15/(4*mobility)
times = np.linspace(0.01, 4, 4000)
peak_rate = theta0*np.max(times*np.exp(-times**2))/np.sqrt(np.pi)/seconds
stress = 2*eta*peak_rate
capillary = gamma*h_ridge*1e-6/L_si**2
smoothing = D_surface*gamma*omega**(4/3)/kT*seconds/L_si**4
h_one = H_um/L
crystal = least_dissipation(h_one, viscosity_ratio)(1.0)/transverse_share(h_one)

print(f"Temperature {T:.0f} K; anneal {hours:.0f} h; half-thickness {H_um:.0f} um")
print(f"Intrinsic D_A {D_A:.3f}, D_B {D_B:.3f} um^2/s; interdiffusion {D:.3f} um^2/s")
print(f"Mean fraction of A {mean_A:.2f}; composition step {step_A:.2f}")
print(f"Diffusion length L = sqrt(D t): {L:.1f} um; H/L {H_um/L:.2f}")
print(f"Dilatation amplitude theta0: {theta0:.4f}")
print(f"Marker shift at the joint: {interior_shift(0)*scale:.2f} um")
print(f"Transverse share per axis, free wire: {wire[1, 1]:.4f}")
print(f"Transverse share, thin plate: {plate[1, 1]:.4f}")
print(f"Transverse share, constrained interior: {abs(interior[1, 1]):.4f}")
print("Unequal families f =", family, "free split", np.round(np.diag(free_f), 3))
print("  thin plate split", np.round(np.diag(plate_f), 3),
      "interior split", np.round(np.abs(np.diag(inner_f)), 3))
for h in (0.2, 1.0, 3.0, 8.0):
    print(f"Phi(kH={h:.1f}): formula {transverse_share(h):.5f}, "
          f"least dissipation {least_dissipation(h)(1.0):.5f}")
for kd in (0.0, 1.0, 2.0, 4.0):
    print(f"Local transverse share at depth k*d={kd:.0f}: {deep(1-kd/8):.4f}")
for x in (30, 60, 120, 240, 480):
    print(f"x=+{x} um: dilatation {theta0*erfc(x/L/2):.5f}, "
          f"face height {relief(x/L, H_um/L)*scale:.3f} um")
print(f"Ridge height {h_ridge:.3f} um at x=+{x_ridge:.1f} um (groove: mirror image)")
for H in (10.0, 60.0, 500.0, 5000.0):
    xr, hr = ridge(H/L)
    print(f"H={H:.0f} um: ridge {hr:.3f} um at {xr:.1f} um, "
          f"overall transverse share {overall_share(H/L):.4f}")
print(f"Finite-element check, H=2L: worst height error {100*fe_error:.2f} % of peak")
print(f"  overall share {fe_share:.4f}, formula {overall_share(2.0):.4f}")
print(f"Neglected, finite step: largest sampled dilatation error away from the joint {100*finite_step:.1f} % of theta0")
print(f"Effect of split on composition profile: {100*split_on_profile:.2f} % of step")
print(f"Neglected, atomic size difference {size_misfit:.2f}: "
      f"{100*size_misfit*step_A/2/theta0:.1f} % of theta0")
print(f"Neglected, pores taking {pore:.1f} of sunk vacancies: "
      f"groove {groove.fun*scale:.3f} um")
print(f"Neglected, fcc crystal: viscosity ratio {viscosity_ratio:.3f}, "
      f"height factor at k=1/L {crystal:.3f}")
print(f"Rough inputs: dislocations {density:.0e} m^-2, shear modulus "
      f"{modulus/1e9:.0f} GPa")
print(f"  surface energy {gamma:.1f} J/m^2, surface diffusivity {D_surface:.0e} m^2/s")
print(f"Climb viscosity {eta:.2e} Pa s; elastic relaxation time {eta/modulus:.1f} s")
print(f"Peak dilatation rate at the end of the anneal {peak_rate:.2e} 1/s; interior stress for free climb {stress/1e6:.4f} MPa")
print(f"Relative vacancy undersaturation from equilibrium under stress {peak_rate/(sink*D_si):.1e}")
print(f"Depth of vacancy exchange with the face for unstressed sinks {1e6/np.sqrt(sink):.2f} um")
print(f"Capillary stress / climb stress {capillary/stress:.3f}")
print(f"Surface-diffusion smoothing exponent at k=1/L {smoothing:.1e}")
print("no test failed")
```

Output:

```
Temperature 1273 K; anneal 100 h; half-thickness 500 um
Intrinsic D_A 0.015, D_B 0.005 um^2/s; interdiffusion 0.010 um^2/s
Mean fraction of A 0.50; composition step 0.10
Diffusion length L = sqrt(D t): 60.0 um; H/L 8.33
Dilatation amplitude theta0: 0.0500
Marker shift at the joint: -3.39 um
Transverse share per axis, free wire: 0.3333
Transverse share, thin plate: 0.5000
Transverse share, constrained interior: 0.0001
Unequal families f = [0.2 0.5 0.3] free split [0.2 0.5 0.3]
  thin plate split [0.286 0.714 0.   ] interior split [1. 0. 0.]
Phi(kH=0.2): formula 0.49998, least dissipation 0.49998
Phi(kH=1.0): formula 0.49089, least dissipation 0.49089
Phi(kH=3.0): formula 0.32210, least dissipation 0.32210
Phi(kH=8.0): formula 0.12500, least dissipation 0.12500
Local transverse share at depth k*d=0: 0.0000
Local transverse share at depth k*d=1: 0.3679
Local transverse share at depth k*d=2: 0.2707
Local transverse share at depth k*d=4: 0.0733
x=+30 um: dilatation 0.03618, face height 1.347 um
x=+60 um: dilatation 0.02398, face height 1.482 um
x=+120 um: dilatation 0.00786, face height 1.075 um
x=+240 um: dilatation 0.00023, face height 0.420 um
x=+480 um: dilatation 0.00000, face height 0.095 um
Ridge height 1.490 um at x=+53.6 um (groove: mirror image)
H=10 um: ridge 0.231 um at 10.2 um, overall transverse share 0.4858
H=60 um: ridge 0.912 um at 32.7 um, overall transverse share 0.4171
H=500 um: ridge 1.490 um at 53.6 um, overall transverse share 0.1736
H=5000 um: ridge 1.515 um at 54.1 um, overall transverse share 0.0329
Finite-element check, H=2L: worst height error 0.16 % of peak
  overall share 0.3483, formula 0.3488
Neglected, finite step: largest sampled dilatation error away from the joint 0.7 % of theta0
Effect of split on composition profile: 0.77 % of step
Neglected, atomic size difference 0.08: 8.0 % of theta0
Neglected, pores taking 0.2 of sunk vacancies: groove -0.921 um
Neglected, fcc crystal: viscosity ratio 0.500, height factor at k=1/L 1.411
Rough inputs: dislocations 1e+12 m^-2, shear modulus 50 GPa
  surface energy 1.5 J/m^2, surface diffusivity 1e-09 m^2/s
Climb viscosity 6.94e+11 Pa s; elastic relaxation time 13.9 s
Peak dilatation rate at the end of the anneal 3.36e-08 1/s; interior stress for free climb 0.0467 MPa
Relative vacancy undersaturation from equilibrium under stress 4.1e-06
Depth of vacancy exchange with the face for unstressed sinks 1.11 um
Capillary stress / climb stress 0.013
Surface-diffusion smoothing exponent at k=1/L 6.3e-06
no test failed
```
